\section*{Quasi-atomic orbitals: optimal complement and exact reproduction of kept bands}

A downfolded Hamiltonian describes a crystal with a few orbitals per cell. The construction below starts from $N$ Bloch states to be preserved and $M$ atomic orbitals to be imitated. It finds the $M-N$ additional states that preserve the most atomic character, and it shows that the resulting $M\times M$ problem contains the $N$ preserved energies exactly.

\subsection*{1. Premises and conventions}

All statements refer to one crystal wavevector $\mathbf k$, which is dropped from the notation, and to one spin direction. The Bloch functions at $\mathbf k$ are expanded in $D$ orthonormal plane waves, so the Hamiltonian $H$ is a Hermitian $D\times D$ matrix. Inner products are linear in the second argument. The orthonormal eigenstates obey
\begin{equation}
H|\psi_n\rangle=E_n|\psi_n\rangle ,\qquad E_1\le E_2\le\dots\le E_D .
\label{eq:bloch}
\end{equation}
A threshold $E_{\rm th}$ selects the states to be kept: $E_N\le E_{\rm th}<E_{N+1}$. The atomic orbitals enter as $M$ normalised Bloch sums $|A_i\rangle$, which may overlap each other. The sizes satisfy $N<M\le D$, and $K=M-N$ is the number of states to be added.

The projector onto the kept states and its complement are
\begin{equation}
P=\sum_{n=1}^{N}|\psi_n\rangle\langle\psi_n| ,\qquad Q=1-P .
\label{eq:pq}
\end{equation}
Let $C$ be the projector onto the $K$ added states, which are orthonormal and orthogonal to the kept ones. Then $PC=CP=0$ and $QCQ=C$. The model space $\mathcal V$ is the range of $P+C$ and has dimension $N+K=M$.

The quantity to maximise is the summed squared length of the atomic orbitals after projection into $\mathcal V$:
\begin{equation}
L=\sum_{i=1}^{M}\bigl\|(P+C)|A_i\rangle\bigr\|^2 .
\label{eq:L}
\end{equation}
Each term is at most 1, because the orbitals are normalised and a projection does not lengthen a vector.

\subsection*{2. Reduction to a trace}

Because $PC=CP=0$, the sum $P+C$ is itself a projector: it is Hermitian and equals its own square. Hence
\begin{equation}
L=\sum_i\langle A_i|P|A_i\rangle+\sum_i\langle A_i|C|A_i\rangle .
\end{equation}
The first sum is fixed by the kept states. In the second, replace $C$ by $QCQ$ and use the cyclic property of the trace:
\begin{equation}
\sum_i\langle A_i|QCQ|A_i\rangle=\operatorname{Tr}(CW),\qquad
W=\sum_{i=1}^{M}Q|A_i\rangle\langle A_i|Q .
\label{eq:W}
\end{equation}
The task is now to maximise $\operatorname{Tr}(CW)$ over projectors $C$ of rank $K$ inside the range of $Q$.

\subsection*{3. The optimal complement}

The matrix $W$ is Hermitian, and $\langle f|W|f\rangle=\sum_i|\langle A_i|Q|f\rangle|^2\ge0$ for every $f$, so its eigenvalues are nonnegative. It gives zero on each kept state and maps the range of $Q$ into itself. The range of $Q$ therefore has an orthonormal basis of eigenvectors,
\begin{equation}
W|u_a\rangle=w_a|u_a\rangle ,\qquad w_1\ge w_2\ge\dots\ge w_{D-N}\ge0 .
\end{equation}
For any admissible $C$ define $t_a=\langle u_a|C|u_a\rangle$. Since $C$ is a projector, $0\le t_a\le1$. Since the $u_a$ span the range of $Q$, which contains the range of $C$,
\begin{equation}
\sum_a t_a=\operatorname{Tr}C=K ,\qquad \operatorname{Tr}(CW)=\sum_a w_a t_a .
\label{eq:t}
\end{equation}
The first relation can be rearranged as
\begin{equation}
\sum_{a\le K}(1-t_a)=\sum_{a>K}t_a .
\end{equation}
Multiplying this equality by $w_K$ and using it to rewrite the distance from the sum of the $K$ largest eigenvalues gives
\begin{equation}
\sum_{a\le K}w_a-\operatorname{Tr}(CW)
=\sum_{a\le K}(w_a-w_K)(1-t_a)+\sum_{a>K}(w_K-w_a)\,t_a .
\label{eq:kyfan}
\end{equation}
Every term on the right is nonnegative, so $\operatorname{Tr}(CW)$ cannot exceed $\sum_{a\le K}w_a$. The choice
\begin{equation}
C=\sum_{a=1}^{K}|u_a\rangle\langle u_a|
\label{eq:C}
\end{equation}
has $t_a=1$ for $a\le K$ and $t_a=0$ otherwise, and it reaches this value. The maximum is
\begin{equation}
L_{\max}=\sum_i\langle A_i|P|A_i\rangle+\sum_{a=1}^{K}w_a .
\label{eq:Lmax}
\end{equation}

The same identity settles uniqueness. If $w_K>w_{K+1}$, a vanishing right-hand side of \eqref{eq:kyfan} requires $t_a=0$ for all $a>K$. The sum rule \eqref{eq:t} then forces $t_a=1$ for all $a\le K$, which means $C|u_a\rangle=|u_a\rangle$, so $C$ is the projector \eqref{eq:C}. If $w_K=w_{K+1}$, different choices within that degenerate eigenspace give the same maximum.

\subsection*{4. Working without the discarded Bloch states}

The added states follow from an $M\times M$ matrix built from the kept states and the orbitals:
\begin{equation}
B_{ij}=\langle A_i|Q|A_j\rangle=\langle A_i|A_j\rangle-\sum_{n=1}^{N}\langle A_i|\psi_n\rangle\langle\psi_n|A_j\rangle .
\label{eq:B}
\end{equation}
Let $Bv=wv$ with $v^\dagger v=1$ and $w>0$, and form
\begin{equation}
|u\rangle=\frac{1}{\sqrt w}\sum_i v_i\,Q|A_i\rangle .
\label{eq:u}
\end{equation}
Its norm is $\langle u|u\rangle=v^\dagger Bv/w=1$. Applying $W$ gives
\begin{equation}
W|u\rangle=\frac{1}{\sqrt w}\sum_j Q|A_j\rangle\sum_i B_{ji}v_i=w|u\rangle .
\end{equation}
Orthogonal vectors $v$ give orthogonal vectors $u$, by the same calculation as for the norm. Conversely, if $W|u\rangle=w|u\rangle$ with $w>0$, then $v_i=\langle A_i|u\rangle$ satisfies $\sum_jB_{ij}v_j=\langle A_i|W|u\rangle=wv_i$. This $v$ is not zero, since $\sum_i|v_i|^2=\langle u|W|u\rangle=w$ for normalised $u$. The positive eigenvalues of $B$ and $W$ therefore agree, including their multiplicities. Bloch states above the threshold need not be calculated.

\subsection*{5. The quasi-atomic basis}

The quasi-atomic orbitals are the projected atomic orbitals, with overlap and Hamiltonian matrices
\begin{equation}
|q_i\rangle=(P+C)|A_i\rangle ,\qquad
S_{ij}=\langle q_i|q_j\rangle ,\qquad
\mathcal H_{ij}=\langle q_i|H|q_j\rangle .
\label{eq:qao}
\end{equation}
They form a basis of $\mathcal V$ if they are linearly independent. For a coefficient vector $x$,
\begin{equation}
x^\dagger Sx=\sum_{n=1}^{N}\Bigl|\sum_i\langle\psi_n|A_i\rangle x_i\Bigr|^2+\sum_{a=1}^{K}\Bigl|\sum_i\langle u_a|A_i\rangle x_i\Bigr|^2 .
\end{equation}
Thus $S$ is singular exactly when some nonzero $x$ makes $\sum_ix_i|A_i\rangle$ orthogonal to all kept and all added states. The further premise from here on is
\begin{equation}
\det S>0 .
\label{eq:det}
\end{equation}
It implies $w_K>0$: if $w_K$ were zero, $\sum_i|\langle A_i|u_K\rangle|^2=w_K=0$ would make every $q_i$ orthogonal to $u_K$, and $M$ vectors confined to $M-1$ dimensions are dependent. Under \eqref{eq:det}, the $M$ independent vectors $q_i$ span the $M$-dimensional space $\mathcal V$.

\subsection*{6. Exact reproduction of the kept energies}

Consider the generalised eigenvalue problem
\begin{equation}
\mathcal Hc=E\,Sc ,\qquad |f\rangle=\sum_jc_j|q_j\rangle .
\label{eq:gep}
\end{equation}
Row $i$ states that $\langle q_i|(H-E)|f\rangle=0$. Since the $q_i$ span $\mathcal V$, all rows together are equivalent to
\begin{equation}
(P+C)H|f\rangle=E|f\rangle ,\qquad |f\rangle\in\mathcal V .
\end{equation}
The eigenvalues are therefore those of $H$ restricted to $\mathcal V$, and any basis of $\mathcal V$ may be used to find them. Take the basis $\psi_1,\dots,\psi_N,u_1,\dots,u_K$. The coupling between its two parts vanishes,
\begin{equation}
\langle u_a|H|\psi_n\rangle=E_n\langle u_a|\psi_n\rangle=0 ,
\end{equation}
and the matrix becomes block diagonal:
\begin{equation}
\begin{pmatrix}\operatorname{diag}(E_1,\dots,E_N)&0\\0&h\end{pmatrix},\qquad h_{ab}=\langle u_a|H|u_b\rangle .
\label{eq:block}
\end{equation}
The $M$ eigenvalues of \eqref{eq:gep} are the $N$ kept energies and the $K$ eigenvalues $\mu_1\le\dots\le\mu_K$ of $h$.

\subsection*{7. Upper bounds above the threshold}

The remaining eigenvalues obey
\begin{equation}
\mu_j\ge E_{N+j},\qquad j=1,\dots,K .
\label{eq:bound}
\end{equation}
To prove this, take the $j$-dimensional space spanned by the eigenvectors of $h$ that belong to $\mu_1,\dots,\mu_j$. Orthogonality to the $j-1$ states $\psi_{N+1},\dots,\psi_{N+j-1}$ imposes $j-1$ linear conditions, so a normalised vector $f$ in this space satisfies all of them. Its energy obeys $\langle f|H|f\rangle\le\mu_j$, because it is an average of $\mu_1,\dots,\mu_j$ with nonnegative weights. The vector is also orthogonal to the kept states, so it is a combination of $\psi_{N+j},\dots,\psi_D$, and $\langle f|H|f\rangle\ge E_{N+j}$. The two inequalities give \eqref{eq:bound}.

In particular $\mu_1\ge E_{N+1}>E_{\rm th}$, so no spurious level appears at or below the threshold. For a metal with $E_{\rm th}$ above the Fermi level $E_F$, the small and the full problem have the same levels up to $E_{\rm th}$ at each $\mathbf k$ where the premises hold. If they hold throughout the Brillouin zone, the downfolded model has the same Fermi surface and the same zero-temperature sum of occupied band energies.

\subsection*{8. Illustration: a model of fcc Al}

The model has an assumed cubic lattice constant $a$ = 4.0 \AA{} and assumed Fourier coefficients of the potential $V_{111}$ = 0.2 eV and $V_{200}$ = 0.8 eV; all others are set to zero, including the average, which fixes the energy zero. The Fermi level is assumed to lie at 12 eV. The threshold is placed one (100) work function above it. With the compiled value of 4.31 eV (Richard Tran 2019), $E_{\rm th}$ = 16.31 eV.

The wavevector, in units of $2\pi/a$, has the components $k_x$ = 0.8, $k_y$ = 0.05 and $k_z=0$. The plane waves $\mathbf k+\mathbf G$ use the $D=6$ reciprocal vectors $(0,0,0)$, $(-2,0,0)$ and $(-1,\pm1,\pm1)$ in the same units. With the free-electron mass $m$,
\begin{equation}
H_{\mathbf G\mathbf G'}=\frac{\hbar^2|\mathbf k+\mathbf G|^2}{2m}\,\delta_{\mathbf G\mathbf G'}+V_{\mathbf G-\mathbf G'} .
\end{equation}

The $M=4$ atomic orbitals are one $s$ and three $p$ functions, $e^{-r^2/2b^2}$ and $r_\alpha e^{-r^2/2b^2}$, with an assumed width $b$ = 0.8 \AA. In a Bloch sum, each lattice site $\mathbf R$ contributes the factor $e^{i\mathbf k\cdot\mathbf R}e^{-i(\mathbf k+\mathbf G)\cdot\mathbf R}=1$, so the plane-wave coefficient is proportional to the Fourier transform of one orbital at $\mathbf q=\mathbf k+\mathbf G$:
\begin{equation}
A_s(\mathbf q)\propto e^{-b^2q^2/2},\qquad A_\alpha(\mathbf q)\propto q_\alpha e^{-b^2q^2/2} .
\end{equation}
Constant phases are omitted because they leave $|A_i\rangle\langle A_i|$ unchanged. Each orbital is restricted to the six waves and normalised there.

Two Bloch energies lie below the threshold, so $N=2$ and $K=2$. The four largest eigenvalues of $W$ are 1.0000, 0.9967, 0.3210 and 0; the eigenvectors of the first two are added. The summed projection is $L_{\max}$ = 3.679, out of at most 4. Adding the Bloch states $\psi_3$ and $\psi_4$ instead would give 2.839. The overlap matrix has $\det S$ = 0.560, so the quasi-atomic orbitals are independent. The energies in eV are:

\begin{center}
\begin{tabular}{ccc}
\hline
$n$ & Bloch energy $E_n$ & eigenvalue of $\mathcal Hc=ESc$\\
\hline
1 & 5.947 & 5.947\\
2 & 13.617 & 13.617\\
3 & 17.167 & 19.044\\
4 & 18.775 & 19.069\\
\hline
\end{tabular}
\end{center}

The two kept energies are reproduced. The third and fourth eigenvalues lie above the corresponding Bloch energies by 1.877 eV and 0.294 eV, as \eqref{eq:bound} requires. In this model, the complement with the largest atomic character thus differs from the next two Bloch states.